# Which photon attachments produce soft divergences in QED?: verification in Python

```python
"""Soft-photon power counting in QED (natural units, fermion mass m = 1).
Result under test: a virtual photon gives dk/k only if both ends are on
on-shell external legs; each end moved to an off-shell line gains a power
of k. Massive closed fermion loops are infrared safe after charge
renormalization.
Symbols: delta = m^2-q^2 virtuality, lam = photon mass, kappa = Euclidean
photon momentum, omega = real photon energy, C = positive scalar triangle
-(1/(i pi^2)) int d^4k / (product of three denominators).
"""
import numpy as np
from scipy.constants import fine_structure as alpha
from scipy.integrate import quad

m = 1.0


def gauss(lo, hi, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5*(hi-lo)*x + 0.5*(hi+lo), 0.5*(hi-lo)*w


def close(a, b, rel):
    assert abs(a-b) <= rel*abs(b), (a, b)


# ---------- real emission in double hard scattering ----------
one2, zero2 = np.eye(2), np.zeros((2, 2))
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
gam = [np.block([[one2, zero2], [zero2, -one2]]).astype(complex)]
gam += [np.block([[zero2, s], [-s, zero2]]) for s in pauli]
metric = np.array([1.0, -1.0, -1.0, -1.0])
unit4 = np.eye(4)


def dot(a, b):
    return float(np.sum(metric*a*b))


def slash(a):
    return sum(metric[i]*a[i]*gam[i] for i in range(4))


def prop(q):
    return (slash(q)+m*unit4)/(dot(q, q)-m*m)


p_in = np.array([1.25, 0, 0, 0.75])
p_out = np.array([1.25, 0.75, 0, 0])
q_mid = np.array([1.25, 0.9, 0, 0.9])
delta = m*m-dot(q_mid, q_mid)
pol = np.array([0, 0.6, 0, 0.8])
spin = np.array([1, 0, 0, 0], complex)
u_in = (slash(p_in)+m*unit4) @ spin
ubar = ((slash(p_out)+m*unit4) @ spin).conj() @ gam[0]
hard = gam[0]
M0 = ubar @ hard @ prop(q_mid) @ hard @ u_in


def emission(omega, vec=None):
    k = omega*np.array([1.0, 0, 1.0, 0])
    e = slash(pol if vec is None else k)
    a = ubar @ hard @ prop(q_mid-k) @ hard @ prop(p_in-k) @ e @ u_in
    b = ubar @ hard @ prop(q_mid-k) @ e @ prop(q_mid) @ hard @ u_in
    c = ubar @ e @ prop(p_out+k) @ hard @ prop(q_mid) @ hard @ u_in
    return np.array([a, b, c])


amp3, amp4 = emission(1e-3), emission(1e-4)
amp_power = np.log10(np.abs(amp3)/np.abs(amp4))
assert np.allclose(amp_power, [-1, 0, -1], atol=0.02), amp_power
kdir = np.array([1.0, 0, 1.0, 0])
eikonal = M0*(dot(p_out, pol)/dot(p_out, kdir)
              - dot(p_in, pol)/dot(p_in, kdir))
external_sum = 1e-4*(amp4[0]+amp4[2])
close(external_sum, eikonal, 0.01)
ward = emission(0.1, "k")
ward_ratio = abs(ward.sum())/np.max(np.abs(ward))
assert ward_ratio < 1e-11
assert abs(ward[1]) > 1e-3*np.max(np.abs(ward))


# ---------- virtual photon: density dC/d ln(kappa) ----------
def density(kappa, w1, w2):
    """Legs with momenta (w,0,0,0), w <= m, after Wick rotation."""
    top = np.arcsinh(0.5*np.pi/kappa)
    y, wt = gauss(-top, top, 400)
    t = kappa*np.sinh(y)
    jac = kappa*np.cosh(y)
    d1 = kappa**2+2j*w1*kappa*np.sin(t)+m*m-w1*w1
    d2 = kappa**2+2j*w2*kappa*np.sin(t)+m*m-w2*w2
    val = np.sum(wt*jac*np.cos(t)**2/(d1*d2))
    return (4/np.pi*kappa**2*val).real


w_off = 0.5
d_off = m*m-w_off**2
legs = [("two external ends", m, m), ("one external end", w_off, m),
        ("no external end", w_off, w_off)]
kap = 1e-3
predicted = [1/m**2, 2*kap/(m*d_off), 2*kap**2/d_off**2]
dens, dens_power = [], []
for n, (_, w1, w2) in enumerate(legs):
    value = density(kap, w1, w2)
    close(value, predicted[n], 0.01)
    dens.append(value)
    dens_power.append(np.log10(value/density(kap/10, w1, w2)))
assert np.allclose(dens_power, [0, 1, 2], atol=0.01)

# ---------- Feynman-parameter triangle for arbitrary momenta ----------
logx, wx = gauss(-40, 0, 500)
rho, uu = np.exp(logx)[:, None], np.exp(logx)[None, :]
weight = wx[:, None]*wx[None, :]*rho**2*uu


def triangle(s1, s2, s12, lam):
    """s1, s2 = squared leg momenta, s12 = scalar product.
    An off-shell leg paired with an on-shell leg must be the first."""
    pu = uu**2*s1+(1-uu)**2*s2+2*uu*(1-uu)*s12
    off = uu*(m*m-s1)+(1-uu)*(m*m-s2)
    return float(np.sum(weight/(rho**2*pu+rho*off+(1-rho)*lam**2)))


lam_test = 0.1
lk, wk = gauss(-12, 12, 240)
triangle_checks = []
for _, w1, w2 in legs:
    direct = sum(w*density(np.exp(x), w1, w2)
                 / (1+lam_test**2*np.exp(-2*x)) for x, w in zip(lk, wk))
    param = triangle(w1*w1, w2*w2, w1*w2, lam_test)
    close(direct, param, 1e-5)
    triangle_checks.append((direct, param))

pp = dot(p_in, p_out)
theta = np.arccosh(pp/m**2)
cusp = theta/(m*m*np.sinh(theta))
log_slope = (triangle(1, 1, pp, 1e-5)-triangle(1, 1, pp, 1e-4))/np.log(10)
close(log_slope, cusp, 1e-3)

qsq, pq = dot(q_mid, q_mid), dot(p_in, q_mid)
lam1 = 1e-4
c_one = triangle(qsq, 1, pq, 0)
gap_one = c_one-triangle(qsq, 1, pq, lam1)
gap_one_formula = np.pi*lam1/(m*delta)
close(gap_one, gap_one_formula, 0.01)

q_two = np.array([1.25, 0, 0.9, 0.9])
qq = dot(q_mid, q_two)
delta2 = m*m-dot(q_two, q_two)
c_none = triangle(qsq, dot(q_two, q_two), qq, 0)
scaled_gap = [(c_none-triangle(qsq, dot(q_two, q_two), qq, x))/x**2
              for x in (1e-2, 1e-3)]
none_slope = (scaled_gap[1]-scaled_gap[0])/np.log(10)
none_formula = 2/(delta*delta2)
close(none_slope, none_formula, 0.01)

near = [triangle(1-d, 1, pp, 0) for d in (1e-5, 1e-6)]
near_slope = (near[1]-near[0])/np.log(10)
close(near_slope, cusp, 1e-3)

# ---------- closed fermion loop, Pauli-Villars regulated ----------
# The signs and squared masses cancel the leading ultraviolet terms.
regulators = [(1, 1.0), (-2, 5.0), (1, 9.0)]
lr, wr = gauss(-8, np.log(1e4), 150)
chi, wc = gauss(0, np.pi, 40)
R = np.exp(lr)[:, None]*np.ones_like(chi)[None, :]
cosine = np.ones_like(R)*np.cos(chi)[None, :]
sine = np.ones_like(R)*np.sin(chi)[None, :]
measure = 4/np.pi*R**4*sine**2*wr[:, None]*wc[None, :]


def bubble(k):
    """Transverse and longitudinal components; k along axis 4."""
    trans, longi = 0.0, 0.0
    ab = R**2-k*k/4
    for sign, msq in regulators:
        den = ((R**2-R*k*cosine+k*k/4+msq)
               * (R**2+R*k*cosine+k*k/4+msq))
        trans = trans+4*sign*(ab+msq-2*R**2*sine**2/3)/den
        longi = longi+4*sign*(ab+msq-2*(R**2*cosine**2-k*k/4))/den
    return np.sum(measure*trans), np.sum(measure*longi)


K = 1.0
bubble_t, bubble_l = bubble(K)
bubble_zero = bubble(0.0)[0]
bubble_formula = K*K*quad(lambda x: 8*x*(1-x)*sum(
    c*np.log(s+x*(1-x)*K*K) for c, s in regulators), 0, 1)[0]
close(bubble_t, bubble_formula, 1e-4)
assert abs(bubble_l) < 1e-5 and abs(bubble_zero) < 1e-5

k_soft = 0.01
pi_hat = 2*alpha/np.pi*quad(
    lambda x: x*(1-x)*np.log1p(x*(1-x)*k_soft**2/m**2), 0, 1,
    epsabs=1e-15)[0]
pi_soft = alpha*k_soft**2/(15*np.pi*m**2)
close(pi_hat, pi_soft, 1e-3)
dressed = [density(x, m, m)*2*alpha/np.pi*quad(
    lambda z: z*(1-z)*np.log1p(z*(1-z)*x*x/m**2), 0, 1,
    epsabs=1e-17)[0] for x in (1e-2, 1e-3)]
dressed_power = np.log10(dressed[0]/dressed[1])
assert abs(dressed_power-2) < 0.02

# Two hard photons (+K,-K) and two soft photons (+k,-k), all along axis 4;
# polarizations are summed over the three transverse directions.
euclid = [-1j*gam[i] for i in (1, 2, 3)]
flat_r, flat_c = R.ravel(), cosine.ravel()
flat_s, flat_w = sine.ravel(), measure.ravel()


def loop_prop(shift, msq):
    l1, l4 = flat_r*flat_s, flat_r*flat_c+shift
    num = (-1j*(l1[:, None, None]*euclid[0]+l4[:, None, None]*gam[0])
           + np.sqrt(msq)*unit4)
    return num/(l1**2+l4**2+msq)[:, None, None]


def contract(x):
    return sum(g @ x @ g for g in euclid)


def trace_sum(x, y):
    return np.sum(flat_w*np.einsum('nij,nji->n', x, y)).real


def four_photon(k):
    """Both soft on line a, both on line b, one on each line."""
    result = np.zeros(3)
    for sign, msq in regulators:
        a, b = loop_prop(-K/2, msq), loop_prop(K/2, msq)
        for step in (k, -k):
            ak = loop_prop(-K/2+step, msq)
            bk = loop_prop(K/2+step, msq)
            result[0] += sign*trace_sum(contract(a @ contract(ak) @ a), b)
            result[1] += sign*trace_sum(contract(b @ contract(bk) @ b), a)
            for g in euclid:
                result[2] += sign*trace_sum(contract(a @ g @ ak),
                                            bk @ g @ b)
    return result


box0, box1, box2 = four_photon(0.0), four_photon(0.05), four_photon(0.1)
assert np.min(np.abs(box0)) > 0.01
assert abs(box0.sum()) < 1e-7*np.max(np.abs(box0))
loop_power = np.log2(abs(box2.sum()/box1.sum()))
assert abs(loop_power-2) < 0.05, loop_power

# ---------- report ----------
print("Natural units: fermion mass m = 1; all numbers in powers of m")
print(f"incoming and outgoing energy: {p_in[0]:.4f} m")
print(f"incoming p: {p_in} m")
print(f"outgoing p': {p_out} m")
print(f"intermediate q: {q_mid} m")
print(f"intermediate virtuality delta: {delta:.4f} m^2")
print("photon direction: +y; polarization (x,y,z):", pol[1:])
for i, name in enumerate(["incoming", "internal", "outgoing"]):
    print(f"{name} emission: |A(0.001)|={abs(amp3[i]):.5g}, "
          f"|A(0.0001)|={abs(amp4[i]):.5g} (common spinor norm)")
    print(f"  amplitude exponent in omega: {amp_power[i]:.5f}")
print(f"omega*external sum at 0.0001 m: {external_sum.real:.7f} (same norm)")
print(f"eikonal prediction: {eikonal.real:.7f} (same norm)")
print(f"Ward sum / largest term at omega=0.1 m: {ward_ratio:.1e}")
print(f"virtual test: off-shell energy {w_off:.2f} m, "
      f"delta {d_off:.2f} m^2, kappa {kap:g} m")
for i, (name, _, _) in enumerate(legs):
    print(f"{name}: density {dens[i]:.6e}, formula {predicted[i]:.6e} m^-2")
    print(f"  density exponent in kappa: {dens_power[i]:.5f}")
    print(f"  C at lam=0.1 m: momentum {triangle_checks[i][0]:.7f}, "
          f"parameter {triangle_checks[i][1]:.7f} m^-2")
print(f"p.p' = {pp:.4f} m^2; rapidity theta = {theta:.6f}")
print(f"ln(1/lam) coefficient: {log_slope:.6f}, formula {cusp:.6f} m^-2")
print(f"one external end: C(lam=0) = {c_one:.6f} m^-2")
print(f"  C(0)-C(0.0001 m): {gap_one:.6e}, "
      f"formula {gap_one_formula:.6e} m^-2")
print(f"no external end: C(lam=0) = {c_none:.6f} m^-2")
print(f"  lam^2 ln(1/lam) coefficient: {none_slope:.6f}, "
      f"formula {none_formula:.6f} m^-4")
print(f"near-shell ln(1/delta) coefficient: {near_slope:.6f} m^-2")
print("regulator signs and squared masses (m^2):", regulators)
print(f"bubble at K=1 m: transverse {bubble_t:.7f}, "
      f"formula {bubble_formula:.7f} m^2")
print(f"bubble longitudinal: {bubble_l:.1e} m^2; at K=0: "
      f"{bubble_zero:.1e} m^2")
print(f"fine-structure constant: {alpha:.9f}")
print(f"renormalized bubble at k=0.01 m: {pi_hat:.6e}, "
      f"soft formula {pi_soft:.6e}")
print(f"external-pair density exponent with bubble: {dressed_power:.5f}")
print("hard loop, two zero-momentum photons (dimensionless):")
print(f"  both on a {box0[0]:.7f}, both on b {box0[1]:.7f}, "
      f"one on each {box0[2]:.7f}")
print(f"  sum at k=0: {box0.sum():.1e}")
print(f"  sum at k=0.05 m: {box1.sum():.7e}; at 0.1 m: {box2.sum():.7e}")
print(f"  exponent of sum in soft k: {loop_power:.5f}")
print("every check passed")
```

Output:

```
Natural units: fermion mass m = 1; all numbers in powers of m
incoming and outgoing energy: 1.2500 m
incoming p: [1.25 0.   0.   0.75] m
outgoing p': [1.25 0.75 0.   0.  ] m
intermediate q: [1.25 0.9  0.   0.9 ] m
intermediate virtuality delta: 1.0575 m^2
photon direction: +y; polarization (x,y,z): [0.6 0.  0.8]
incoming emission: |A(0.001)|=6527.5, |A(0.0001)|=65468 (common spinor norm)
  amplitude exponent in omega: -1.00128
internal emission: |A(0.001)|=30.199, |A(0.0001)|=30.27 (common spinor norm)
  amplitude exponent in omega: -0.00103
outgoing emission: |A(0.001)|=4915.1, |A(0.0001)|=49120 (common spinor norm)
  amplitude exponent in omega: -0.99973
omega*external sum at 0.0001 m: -1.6347506 (same norm)
eikonal prediction: -1.6372340 (same norm)
Ward sum / largest term at omega=0.1 m: 1.4e-16
virtual test: off-shell energy 0.50 m, delta 0.75 m^2, kappa 0.001 m
two external ends: density 9.995000e-01, formula 1.000000e+00 m^-2
  density exponent in kappa: -0.00020
  C at lam=0.1 m: momentum 2.3787191, parameter 2.3787191 m^-2
one external end: density 2.663554e-03, formula 2.666667e-03 m^-2
  density exponent in kappa: 0.99954
  C at lam=0.1 m: momentum 1.5538952, parameter 1.5538952 m^-2
no external end: density 3.555541e-06, formula 3.555556e-06 m^-2
  density exponent in kappa: 2.00000
  C at lam=0.1 m: momentum 1.0944245, parameter 1.0944245 m^-2
p.p' = 1.5625 m^2; rapidity theta = 1.016348
ln(1/lam) coefficient: 0.846520, formula 0.846543 m^-2
one external end: C(lam=0) = 1.503870 m^-2
  C(0)-C(0.0001 m): 2.968411e-04, formula 2.970773e-04 m^-2
no external end: C(lam=0) = 0.864569 m^-2
  lam^2 ln(1/lam) coefficient: 1.787626, formula 1.788419 m^-4
near-shell ln(1/delta) coefficient: 0.846532 m^-2
regulator signs and squared masses (m^2): [(1, 1.0), (-2, 5.0), (1, 9.0)]
bubble at K=1 m: transverse -1.1956467, formula -1.1956473 m^2
bubble longitudinal: 6.4e-07 m^2; at K=0: 6.4e-07 m^2
fine-structure constant: 0.007297353
renormalized bubble at k=0.01 m: 1.548530e-08, soft formula 1.548546e-08
external-pair density exponent with bubble: 1.99804
hard loop, two zero-momentum photons (dimensionless):
  both on a 11.7102650, both on b 11.7102650, one on each -23.4205299
  sum at k=0: -7.8e-13
  sum at k=0.05 m: -7.4405733e-03; at 0.1 m: -2.9652100e-02
  exponent of sum in soft k: 1.99465
every check passed
```
